# Density-independent Thomas-Fermi screening in a two-dimensional metal

Take a flat sheet of electrons, and let the potential energy of an electron be zero on the left half and \(U\) on the right half. Both halves are very wide, the temperature is zero, and electrons can pass from one half to the other. They settle until the highest filled level has the same total energy \(\mu\) on both sides. On the left the electrons fill kinetic energies up to \(\mu\), on the right up to \(\mu-U\). The difference in density is the number of states, per area, in a strip of kinetic energy of width \(U\).

To count them, use Hartree atomic units, in which \(\hbar=e=m_e=1\), and let \(m\) be the effective mass of one isotropic parabolic band, \(E=k^2/2m\). Plane waves in a large periodic box of area \(A\) have one allowed wavevector per area \((2\pi)^2/A\) of \(k\)-space, and each holds two spins. Filling the disc of radius \(k_F\) gives

\[
n=2\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{2\pi},\qquad
E_F=\frac{k_F^2}{2m}=\frac{\pi n}{m}.
\]

The density is therefore proportional to the Fermi energy, and the density of states is a constant:

\[
D=\frac{dn}{dE_F}=\frac{m}{\pi}.
\]

The right half has fewer electrons by \(DU\) per area, provided \(0\le U<\mu\). This difference is the same whether the sheet is densely or sparsely filled. In three dimensions it would not be: there \(n=k_F^3/3\pi^2\), so \(dn=k_F^2dk_F/\pi^2\) and \(dE=k_Fdk_F/m\), which give \(dn/dE=mk_F/\pi^2\), a quantity that grows with density.

The same argument applies to a potential that varies slowly in the plane. Thomas-Fermi theory treats each small region as one of the wide halves above, so

\[
n(\mathbf r)=D\,[\mu-U(\mathbf r)],\qquad \delta n(\mathbf r)=-D\,U(\mathbf r),
\]

where \(U\) is the total potential energy, including the part made by the displaced electrons. Within this local model the response is linear even at finite amplitude, as long as \(U<\mu\) everywhere. Where \(U\) exceeds \(\mu\) the sheet is empty, and the linear law fails. For a ripple \(U\cos qx\) the average of \(\delta n\) vanishes, so \(\mu\) keeps its unperturbed value \(E_F\) at fixed mean density.

The displaced charge must now be turned into a potential. Let the sheet lie at \(z=0\) and have zero thickness, with a thick dielectric of constant \(\kappa_1\) below and one of constant \(\kappa_2\) above. In Gaussian form the Poisson equation is \(\nabla\cdot(\kappa\nabla\phi)=-4\pi\rho\), and Hartree units keep this form. For a surface charge \(\sigma\cos qx\) there is no charge off the sheet, so \(\phi''=q^2\phi\) in the \(z\) direction. The solution that decays on both sides and is continuous at the sheet is

\[
\phi(x,z)=\phi_0\cos(qx)\,e^{-q|z|}.
\]

Integrating the Poisson equation across the sheet gives the jump condition

\[
\kappa_2\phi'(0^+)-\kappa_1\phi'(0^-)=-4\pi\sigma
\quad\Rightarrow\quad
-(\kappa_2+\kappa_1)q\phi_0=-4\pi\sigma .
\]

With the mean dielectric constant \(\kappa=(\kappa_1+\kappa_2)/2\), this is

\[
\phi_0=\frac{2\pi\sigma}{\kappa q}.
\]

An electron has charge \(-1\), so \(\sigma=-\delta n\), while its potential energy is \(-\phi_0\). The two signs cancel, and the induced potential energy is \(+2\pi\,\delta n/(\kappa q)\): extra electrons repel further electrons. If \(U_{\rm ext}\) is the amplitude imposed at the sheet by other charges, then

\[
U=U_{\rm ext}+\frac{2\pi}{\kappa q}\,\delta n
=U_{\rm ext}-\frac{2\pi D}{\kappa q}\,U .
\]

Moving the last term to the left gives

\[
U=\frac{U_{\rm ext}}{1+q_{TF}/q},\qquad
q_{TF}=\frac{2\pi D}{\kappa}=\frac{2m}{\kappa}.
\]

To restore Gaussian units, write \(D=m/(\pi\hbar^2)\), with \(m\) now an ordinary mass, and the Coulomb factor as \(2\pi e^2/(\kappa q)\). Their product gives

\[
q_{TF}=\frac{2me^2}{\kappa\hbar^2}.
\]

In SI units \(e^2\) is replaced by \(e^2/4\pi\varepsilon_0\), giving \(me^2/(2\pi\varepsilon_0\kappa\hbar^2)\). The length \(1/q_{TF}\) is half the effective Bohr radius \(\kappa\hbar^2/(me^2)\). The carrier density has dropped out because it is absent from \(D\). With \(g_v\) equivalent valleys of the same isotropic mass, the count of states and hence \(q_{TF}\) are multiplied by \(g_v\).

The wavevector \(q_{TF}\) marks where the divisor \(1+q_{TF}/q\) equals 2. Longer waves are screened more strongly, because the Coulomb factor grows as \(1/q\) while the electronic response stays constant. The result does not say that a potential falls off in the plane as \(e^{-q_{TF}r}\).

The local argument assumed a slow variation, but for non-interacting electrons its range can be found. Apply a weak total potential \(U\cos qx=(U/2)(e^{iqx}+e^{-iqx})\). First-order perturbation theory mixes into the plane wave \(\mathbf k\) the waves \(\mathbf k\pm\mathbf q\), with amplitudes

\[
a_\pm=\frac{U/2}{E_{\mathbf k}-E_{\mathbf k\pm\mathbf q}} .
\]

To first order the density of this state is multiplied by \(1+2(a_++a_-)\cos qx\). The filled disc is symmetric under \(\mathbf k\to-\mathbf k\), so the two terms contribute equally. With two spins, and with the response defined by \(\delta n=-\Pi U\),

\[
\Pi(q)=4\int_{k<k_F}\frac{d^2k}{(2\pi)^2}\,
\frac{1}{E_{\mathbf k+\mathbf q}-E_{\mathbf k}},\qquad
E_{\mathbf k+\mathbf q}-E_{\mathbf k}=\frac{q^2+2kq\cos\theta}{2m}.
\]

The integral is a principal value. When both \(\mathbf k\) and \(\mathbf k+\mathbf q\) are filled, their mutual contributions are opposite and cancel, so a symmetric strip around zero energy difference can be left out. Inserting the energies gives

\[
\Pi=\frac{2m}{\pi^2}\int_0^{k_F}k\,dk\;I(k),\qquad
I(k)=\mathrm P\!\int_{-\pi}^{\pi}\frac{d\theta}{a+b\cos\theta},
\]

with \(a=q^2\) and \(b=2kq\). The substitution \(t=\tan(\theta/2)\), for which \(d\theta=2dt/(1+t^2)\) and \(\cos\theta=(1-t^2)/(1+t^2)\), turns the angular integral into

\[
I=\mathrm P\!\int_{-\infty}^{\infty}\frac{2\,dt}{(a+b)+(a-b)t^2}.
\]

If \(a>b\), that is \(k<q/2\), this is an arctangent integral with value \(2\pi/\sqrt{a^2-b^2}=2\pi/(q\sqrt{q^2-4k^2})\). If \(a<b\), the integrand is proportional to \(1/(t_0^2-t^2)\) with \(t_0^2=(b+a)/(b-a)\). Its antiderivative, \((1/2t_0)\ln|(t_0+t)/(t_0-t)|\), vanishes at both infinities, and its divergences on the two sides of each pole cancel. The principal value is zero. Only states with \(k<q/2\) remain, so the upper limit becomes \(K=\min(k_F,q/2)\):

\[
\Pi=\frac{4m}{\pi q}\int_0^K\frac{k\,dk}{\sqrt{q^2-4k^2}}
=\frac{4m}{\pi q}\,\frac{q-\sqrt{q^2-4K^2}}{4}.
\]

For \(q\le 2k_F\) the root vanishes, and for larger \(q\) it does not:

\[
\Pi=\frac m\pi\quad(q\le2k_F),\qquad
\Pi=\frac m\pi\left[1-\sqrt{1-\left(\frac{2k_F}{q}\right)^2}\right]\quad(q>2k_F).
\]

The Thomas-Fermi response thus holds for non-interacting electrons up to \(2k_F\), well beyond the slow variation from which it was obtained. Above \(2k_F\) it drops; at \(q=3k_F\) it is 0.255 of its long-wave value. Density re-enters here, since it fixes where the drop begins.

For numbers, take an electron sheet at a GaAs/AlGaAs interface, a stack of two semiconducting dielectrics whose electrons occupy a single valley. Rough typical parameters are \(m=0.067\) electron masses, \(\kappa_1=13\), \(\kappa_2=12\) and \(n=3\times10^{11}\ \mathrm{cm^{-2}}\). The mean dielectric constant is 12.5, and

\[
q_{TF}=\frac{2\times0.067}{12.5}=0.01072\ \text{bohr}^{-1}=0.203\ \mathrm{nm^{-1}},
\qquad \frac1{q_{TF}}=4.9\ \mathrm{nm}.
\]

The density of states is \(2.80\times10^{10}\ \mathrm{cm^{-2}\,meV^{-1}}\), so \(E_F=30/2.80=10.7\) meV. The Fermi wavevector is \(\sqrt{2\pi\times0.003}=0.137\ \mathrm{nm^{-1}}\). As a test of the constant density of states, the plane waves of a periodic box of side 50 micrometres were counted row by row in \(k\)-space between \(E_F\) and \(1.5E_F\), for densities of \(1\), \(3\) and \(10\times10^{11}\ \mathrm{cm^{-2}}\). All three counts give \(q_{TF}=0.2026\ \mathrm{nm^{-1}}\).

Now impose a ripple of period 100 nm and amplitude 5 meV. Its wavevector is \(2\pi/100=0.0628\ \mathrm{nm^{-1}}\), below \(2k_F=0.275\ \mathrm{nm^{-1}}\), and \(q_{TF}/q=3.22\). The screened amplitude and the density ripple are

\[
U=\frac{5}{1+3.22}=1.18\ \mathrm{meV},\qquad
|\delta n|=2.80\times10^{10}\times1.18=3.3\times10^{10}\ \mathrm{cm^{-2}}.
\]

The density changes by 11 per cent of its mean, and \(U\) is far below \(E_F\), so no part of the sheet is emptied. The electrostatics was tested by solving the Poisson equation on a grid, with the source 20 nm above the sheet and grounded planes 250 nm away on either side. Adding the response \(-DU\) reduced the potential at the sheet to 0.2367 of its bare value, which agrees with \(1/4.224\).

When the sheet is warm, the slope \(dn/d\mu\), which takes the place of \(D\) in the screening, depends on \(n\), although the density of states itself stays constant. In this paragraph \(T\) is the temperature times Boltzmann's constant. Integrating the Fermi function over the constant density of states gives

\[
n=D\int_0^\infty\frac{dE}{e^{(E-\mu)/T}+1}=DT\ln\!\left(1+e^{\mu/T}\right).
\]

Since also \(n=DE_F\), where \(E_F\) is the zero-temperature value at the same density, \(1+e^{\mu/T}=e^{E_F/T}\). Differentiating at fixed temperature,

\[
\frac{dn}{d\mu}=D\,\frac{e^{\mu/T}}{1+e^{\mu/T}}
=D\left(1-e^{-E_F/T}\right).
\]

For \(T\ll E_F\) the old value returns. For \(T\gg E_F\) the bracket becomes \(E_F/T\), so \(dn/d\mu\to n/T\) and the screening wavevector becomes \(2\pi n/(\kappa T)\), proportional to density. The limit \(n\to0\) at any fixed nonzero temperature ends in this classical regime. In the example the bracket is 1.000 at 4.2 K, 0.80 at 77 K and 0.34 at 300 K. Using these long-wave factors at the ripple's wavevector, with the density held fixed, the screened amplitude is 1.18, 1.40 and 2.39 meV. In a warm sheet the response is no longer flat in \(q\); evaluating it at the ripple's wavevector raises the last two values by about 0.01 meV.

Exchange changes the result even at zero temperature. In the Hartree-Fock approximation, an electron at the rim of the Fermi disc has its energy lowered by its exchange with all electrons of the same spin:

\[
\mu_x=-\int_{k'<k_F}\frac{d^2k'}{(2\pi)^2}\,\frac{2\pi}{\kappa|\mathbf k-\mathbf k'|}
=-\frac1{2\pi\kappa}\int_{k'<k_F}\frac{d^2k'}{|\mathbf k-\mathbf k'|}.
\]

Use polar coordinates centred on the rim point \(\mathbf k\). The area element \(\rho\,d\rho\,d\theta\) cancels the denominator \(\rho\), and the radial integral is the length of a chord of the disc, \(2k_F\cos\theta\). Hence

\[
\mu_x=-\frac1{2\pi\kappa}\int_{-\pi/2}^{\pi/2}2k_F\cos\theta\,d\theta
=-\frac{2k_F}{\pi\kappa}.
\]

From \(k_F^2=2\pi n\) follows \(dk_F/dn=\pi/k_F\). The chemical potential \(\mu=\pi n/m+\mu_x\) then has the slope

\[
\frac{d\mu}{dn}=\frac\pi m-\frac{2}{\kappa k_F}
=\frac1D\left(1-\frac{q_{TF}}{\pi k_F}\right).
\]

Exchange makes it cheaper to add electrons, so they screen more strongly: the screening wavevector is multiplied by \(1/[1-q_{TF}/(\pi k_F)]\) while the bracket is positive. The correction fades at high density, where \(k_F\) is large. In the example \(q_{TF}/(\pi k_F)=0.47\), so the factor is 1.89 and the screened amplitude falls from 1.18 to 0.71 meV. This estimate omits correlation, uses the long-wave slope at \(q/k_F=0.46\) and takes the sheet to have no thickness. Thickness weakens the repulsion between electrons at short distances, and with it the exchange correction. The factor 1.89 therefore belongs to the ideal sheet in this approximation and is not an estimate for a real layer. The bracket varies as \(n^{-1/2}\) in its second term and reaches zero at \(0.47^2\times3\times10^{11}\approx7\times10^{10}\ \mathrm{cm^{-2}}\); there the factor diverges, but the screened amplitude does not. It passes through zero and changes sign, so that below this density \(d\mu/dn\) is negative and the sheet overscreens. Correlation keeps this sign change and moves it to about \(8\times10^{10}\ \mathrm{cm^{-2}}\) for the ideal sheet. At such densities a 5 meV ripple would displace about \(4\times10^{10}\ \mathrm{cm^{-2}}\), more than half the mean, so the linear estimate holds only for much weaker ripples.

A real layer also has thickness. Let its electrons be spread over depth with a fixed profile \(p(z)\), normalized to one, in a uniform dielectric constant \(\kappa\). A charge at depth \(z'\) produces at \(z\) the potential of a thin sheet reduced by \(e^{-q|z-z'|}\). Averaging over both depths replaces \(q_{TF}/q\) by \(F(q)q_{TF}/q\), where

\[
F(q)=\int\!\!\int p(z)\,p(z')\,e^{-q|z-z'|}\,dz\,dz' .
\]

Here the imposed and screened amplitudes are averages over the profile. A potential imposed from one side decays with depth as \(e^{-qz}\), so its average is smaller than its value at the wall; for the layer estimated below it is roughly half. The 5 meV used there is the average. As \(q\to0\), \(F\to1\), so thickness leaves the long-wave meaning of \(q_{TF}\) intact and weakens screening at finite \(q\).

To estimate the profile, place the electrons on the GaAs side against a hard wall, in a constant field. If all field lines of the layer end on its electrons, the field falls from \(4\pi n/\kappa_1\) at the wall to zero deep inside, and its average over the electrons is half the wall value, here 21 kV/cm. The lowest state in this triangular well has a mean depth of 10 nm, about twice \(1/q_{TF}\). It gives \(F=0.75\) at the ripple's wavevector, and the screened amplitude rises to \(5/(1+0.75\times3.22)=1.5\) meV. In this well the next subband lies 24 meV higher, above \(E_F\). The constant field overstates the spacing, however: the real field weakens with depth, the well flattens, and without other charge in the GaAs the spacing can fall below \(E_F\), so that a second subband begins to fill. That only the lowest subband is occupied at zero temperature is therefore an assumption of the example. Fixed negative charge in the GaAs favours it, by adding a field that persists beyond the electrons. The shape of the well also moves the form factor. In self-consistent wells with one subband filled and a fixed charge between zero and \(5\times10^{10}\ \mathrm{cm^{-2}}\), the mean depth is 10 to 12 nm, \(F\) lies between 0.69 and 0.75, and the screened amplitude lies between 1.47 and 1.55 meV. In a warm layer higher subbands fill as well, so the 77 K and 300 K amplitudes above, which keep one subband, are indicative only.

The band itself is not quite parabolic. With the model dispersion \(E(1+\alpha E)=k^2/2m\), the Fermi energy obeys \(E_F(1+\alpha E_F)=\pi n/m\). Differentiation gives \(dn/dE_F=D(1+2\alpha E_F)\), and solving the quadratic equation gives

\[
1+2\alpha E_F=\sqrt{1+4\alpha\pi n/m}.
\]

For a rough \(\alpha=0.6\ \mathrm{eV^{-1}}\) this factor is 1.013 for a sheet with in-plane motion only. In a real layer the kinetic energy of confinement adds to \(E\), and in the triangular well above the factor becomes about 1.025. A density dependence is present, but it is small here.

Finally, the dielectric above the sheet may end at a metal gate, a grounded plane at distance \(d\). The potential above the sheet is then proportional to \(\sinh[q(d-z)]\), and its slope at the sheet is \(-q\coth(qd)\) times its value there. The jump condition becomes

\[
\phi_0=\frac{4\pi\sigma}{q[\kappa_1+\kappa_2\coth(qd)]}.
\]

For \(qd\gg1\), \(\coth(qd)\to1\) and the ungated result returns. With \(d=100\) nm the gate lowers \(q_{TF}/q\) by a fraction of only \(3\times10^{-6}\) for this ripple. For \(qd\ll1\), \(\coth(qd)\to1/(qd)\), so \(\phi_0\to4\pi\sigma d/\kappa_2\) and the screening divisor tends to the constant \(1+4\pi Dd/\kappa_2\). A gate thus stops the growth of the divisor at long wavelengths, although \(D\) is unchanged.

For a heterojunction of this kind at a few kelvin, the ideal sheet gives 1.18 meV, while exchange alone gives 0.71 meV and thickness alone 1.5 meV. Of the corrections computed here, these two are the largest in the example when it is cold. The corrections were computed separately, and multiplying them would not be justified, because thickness also changes the interaction that enters exchange. Disorder and correlation are left out. The value \(q_{TF}=0.203\ \mathrm{nm^{-1}}\) is therefore a reference scale set by mass and dielectric constant, not a prediction for a measured sample. The numerical output below lists the values for each case.

## Numbers as computed

```
effective mass: 0.067 electron masses
dielectric constants below, above, mean: 13.0, 12.0, 12.50
electron density: 3.00e+11 cm^-2
density of states: 2.799e+10 cm^-2 meV^-1
q_TF: 0.01072 bohr^-1
q_TF: 0.2026 nm^-1
1/q_TF: 4.936 nm
q_TF from counted states at 1e+11 cm^-2: 0.2026 nm^-1
q_TF from counted states at 3e+11 cm^-2: 0.2026 nm^-1
q_TF from counted states at 1e+12 cm^-2: 0.2026 nm^-1
Fermi wavevector: 0.1373 nm^-1
2 k_F: 0.2746 nm^-1
Fermi energy: 10.72 meV
Lindhard response at 3 k_F / value at q=0: 0.2546
ripple period: 100.0 nm
ripple wavevector: 0.06283 nm^-1
q_TF/q: 3.2241
screening divisor 1+q_TF/q: 4.2241
screened/bare from Poisson solver: 0.23673
external amplitude: 5.00 meV
screened amplitude, ideal sheet: 1.184 meV
density ripple amplitude: 3.313e+10 cm^-2
density ripple / mean density: 0.1104
thermal factor on q_TF at 4.2 K: 1.0000
screened amplitude at 4.2 K: 1.184 meV
thermal factor on q_TF at 77.0 K: 0.8012
screened amplitude at 77.0 K: 1.395 meV
thermal factor on q_TF at 300.0 K: 0.3394
screened amplitude at 300.0 K: 2.387 meV
q_TF/(pi k_F): 0.4697
exchange factor on q_TF: 1.886
screened amplitude with exchange: 0.706 meV
well field: 20.88 kV/cm
mean depth of electrons: 10.10 nm
subband spacing: 23.68 meV
thickness form factor at ripple wavevector: 0.7485
screened amplitude with thickness: 1.465 meV
nonparabolicity coefficient: 0.60 eV^-1
nonparabolic factor on q_TF: 1.0128
gate distance: 100.0 nm
fractional loss of q_TF/q from gate: 3.35e-06
```
